# Why a charged gate-stack interface has no unique dipole: a program that tests the result

```python
# Result under test: a planar charge density rho(z) with net sheet charge Q
# has an apparent dipole step
#     M(a) = integral rho(z) [s(z) - s(a)] dz,   s(z) = integral_0^z dz'/eps(z'),
# that depends on the reference plane a unless Q = 0, whereas the potential
# difference V = phi(gate) - phi(silicon surface) does not:
#     V = -D0*S - Q*[S - s(a)] + M(a),   S = s(gate).
# D0 is the displacement at the silicon surface (zero at flat band).
# z runs from the silicon surface to the gate. All variables are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.special import j0

q, eps0 = const.e, const.epsilon_0
nm, per_cm2 = 1e-9, 1e4
H = 0.01 * nm                                  # finite-element cell width

# Rough typical parameters of a SiO2/HfO2-like stack
d_il, d_hk = 1.0 * nm, 4.0 * nm
kr_il, kr_hk, kr_si = 3.9, 20.0, 11.7
eps_il, eps_hk, eps_si = kr_il * eps0, kr_hk * eps0, kr_si * eps0
n_neg, n_pos = 1.2e13 * per_cm2, 1.7e13 * per_cm2
w_neg, w_pos = 0.3 * nm, 0.5 * nm              # uniform layers touching interface
Q = q * (n_pos - n_neg)


def build(high_k, negative=n_neg, positive=n_pos):
    """Cell midpoints, permittivities and charge densities."""
    count = int(round((d_il + high_k) / H))
    mid = (np.arange(count) + 0.5) * H
    eps = np.where(mid < d_il, eps_il, eps_hk)
    rho = np.zeros(count)
    rho[(mid > d_il - w_neg) & (mid < d_il)] = -q * negative / w_neg
    rho[(mid > d_il) & (mid < d_il + w_pos)] = q * positive / w_pos
    return mid, eps, rho


def solve_stack(eps, node_charge, k=0.0, admittance=0.0):
    """Solve -(eps u')' + k^2 eps u = charge, with u = 0 at the last node."""
    c, m = eps / H, k**2 * eps * H / 2
    diagonal = c + m
    diagonal[1:] += c[:-1] + m[:-1]
    diagonal[0] += admittance
    band = np.zeros((3, len(eps)))
    band[0, 1:] = -c[:-1]
    band[1] = diagonal
    band[2, :-1] = -c[:-1]
    return np.append(solve_banded((1, 1), band, node_charge), 0.0)


def potential(eps, rho, D0=0.0):
    load = rho * H / 2
    load[1:] += rho[:-1] * H / 2
    load[0] += D0
    return solve_stack(eps, load)


def electrostatic_distance(eps):
    return np.append(0.0, np.cumsum(H / eps))


def jump_from_potential(eps, phi):
    """Continue the two charge-free outer potentials to every node; subtract."""
    s = electrostatic_distance(eps)
    i, j = 50, 200                              # nodes at 0.5 nm and 2.0 nm
    D_left = (phi[0] - phi[i]) / s[i]
    D_right = (phi[j] - phi[-1]) / (s[-1] - s[j])
    return phi[-1] + D_right * (s[-1] - s) - (phi[0] - D_left * s)


def moment(eps, rho):
    """M(a) for a at every node, from its defining integral."""
    s = electrostatic_distance(eps)
    s_mid = (s[1:] + s[:-1]) / 2
    return np.sum(rho * H * s_mid) - s * np.sum(rho * H)


mid, eps, rho = build(d_hk)
z = np.arange(len(mid) + 1) * H
s = electrostatic_distance(eps)
S = s[-1]
iface = int(round(d_il / H))
planes = [("silicon surface", 0), ("interface", iface), ("gate", len(mid))]

# The jump of continued potentials equals the moment, for any D0 and density
rng = np.random.default_rng(7)
irregular = np.zeros_like(rho)
irregular[70:150] = rng.normal(2e7, 5e7, 80)
neutral = build(d_hk, n_neg, n_neg)[2]
for density in (rho, irregular, neutral):
    for D0 in (0.0, 3e-3, -5e-3):
        phi = potential(eps, density, D0)
        M = moment(eps, density)
        assert np.allclose(jump_from_potential(eps, phi), M, atol=1e-7)
        V_split = -D0 * S - np.sum(density * H) * (S - s) + M
        assert np.allclose(V_split, phi[-1] - phi[0], atol=1e-7)
neutral_jump = jump_from_potential(eps, potential(eps, neutral))
assert np.ptp(neutral_jump) < 1e-7 and neutral_jump[0] > 0.05

# In a uniform dielectric the jump is the bare first moment over eps
uniform = np.full_like(eps, eps_il)
bare = np.array([np.sum(rho * H * (mid - a)) for a in z])
uniform_jump = jump_from_potential(uniform, potential(uniform, rho))
assert np.allclose(uniform_jump, bare / eps_il, atol=1e-7)

# Example: closed form for uniform layers against the Poisson solution
phi = potential(eps, rho)
V = phi[-1] - phi[0]
M = jump_from_potential(eps, phi)
M_closed = q * (n_neg * w_neg / (2 * eps_il) + n_pos * w_pos / (2 * eps_hk))
assert abs(M[iface] - M_closed) < 1e-7
assert abs(M[0] - M[iface] - Q * d_il / eps_il) < 1e-7
assert M[0] > 0 > M[-1]
zero_M = np.interp(0.0, -M, z)
zero_bare = np.interp(0.0, -bare, z)
zero_M_closed = d_il + M_closed * eps_hk / Q
assert abs(zero_M - zero_M_closed) < 1e-3 * nm
V_mixed = -Q * S + M[iface]
assert abs(V - V_mixed - Q * d_il / eps_il) < 1e-7

# Thickness series: two extrapolations of the same Poisson voltages
thickness = np.array([2.0, 3.0, 4.0, 5.0, 6.0]) * nm
V_series = []
for t in thickness:
    _, e_t, r_t = build(t)
    V_series.append(-potential(e_t, r_t)[0])
V_series = np.array(V_series)
eot = d_il + thickness * kr_il / kr_hk
slope_eot, cut_eot = np.polyfit(eot / nm, V_series, 1)
slope_hk, cut_hk = np.polyfit(thickness / nm, V_series, 1)
assert abs(cut_eot - moment(eps, rho)[0]) < 1e-6
assert abs(cut_hk - moment(eps, rho)[iface]) < 1e-6
assert abs(slope_eot / nm * eps_il / Q + 1) < 1e-5
assert abs(slope_hk / nm * eps_hk / Q + 1) < 1e-5

# Sample changes: a neutral pair, or positive charge alone
extra = 2e12 * per_cm2
changes = []
for add_neg, add_pos in ((extra, extra), (0.0, extra)):
    changed = build(d_hk, n_neg + add_neg, n_pos + add_pos)[2]
    phi_c = potential(eps, changed)
    changes.append((jump_from_potential(eps, phi_c) - M, -phi_c[0] - V))
assert np.ptp(changes[0][0]) < 1e-7
assert abs(changes[0][0][0] - changes[0][1]) < 1e-7
assert np.ptp(changes[1][0]) > 0.1

# Neglected planar effects
grade_width = 0.5 * nm
eps_graded = np.interp(mid, [d_il - grade_width / 2, d_il + grade_width / 2],
                       [eps_il, eps_hk])
phi_graded = potential(eps_graded, rho)
V_graded = -phi_graded[0]
M_graded = jump_from_potential(eps_graded, phi_graded)[iface]
gate_length = 0.05 * nm
gate_drop = Q * gate_length / eps0
metal_load = np.zeros(500)
metal_load[0] = Q
metal = solve_stack(np.full(500, eps0), metal_load, 1 / gate_length)
assert abs(metal[0] / gate_drop - 1) < 0.01    # finite cell error is near 0.5 %
n_surface = 1e11 * per_cm2
surface_shift = -q * n_surface * S
V_surface = -potential(eps, rho, q * n_surface)[0]
assert abs(V_surface - V - surface_shift) < 1e-7
field = -np.diff(phi) / H
peak_il = q * n_neg / eps_il
clear_hk = Q / eps_hk
assert abs(np.max(np.abs(field)) / peak_il - 1) < 0.03   # cell-averaged peak
assert abs(field[-1] / clear_hk - 1) < 1e-6

# Tunnelling attenuation: exponential law against full wave matching
mass, barrier, attempt = 0.5 * const.m_e, 3.1 * q, 1e-13
decay = np.sqrt(2 * mass * barrier) / const.hbar


def transmission(width):
    ratio = 1j * np.sqrt(0.1 * q / barrier)     # i * wave number / decay rate
    f = np.exp(-decay * width)
    matrix = np.array([[1, -1, -f, 0], [-ratio, 1, -f, 0],
                       [0, f, 1, -1], [0, -f, 1, -ratio]], dtype=complex)
    return abs(np.linalg.solve(matrix, [-1, -ratio, 0, 0])[3])**2


measured = transmission(1.0 * nm) / transmission(1.4 * nm)
assert abs(measured / np.exp(2 * decay * 0.4 * nm) - 1) < 1e-3
tunnel_time = attempt * np.exp(2 * decay * d_il)

# Lateral fluctuations at the silicon surface from discrete random charges
temperature, doping = 300.0, 1e17 * 1e6
debye = np.sqrt(eps_si * const.k * temperature / (q**2 * doping))


def surface_response(k, height, inverse_debye):
    """Fourier potential at z = 0 per unit charge at the given height."""
    y = eps_hk * k / np.tanh(k * d_hk)
    c, sh = np.cosh(k * d_il), np.sinh(k * d_il)
    value0 = c + y / (eps_il * k) * sh
    flux0 = eps_il * k * sh + y * c
    u = 1 / (flux0 + eps_si * np.sqrt(k**2 + inverse_debye**2) * value0)
    if height >= d_il:
        return u * np.sinh(k * (d_il + d_hk - height)) / np.sinh(k * d_hk)
    x = k * (d_il - height)
    return u * (np.cosh(x) + y / (eps_il * k) * np.sinh(x))


h_neg, h_pos = d_il - w_neg / 2, d_il + w_pos / 2
for height in (h_neg, h_pos):
    node = int(round(height / H))
    source = np.zeros(len(eps))
    source[node] = 1.0
    k_test = 0.5 / nm
    screen = eps_si * np.sqrt(k_test**2 + debye**-2)
    numeric = solve_stack(eps, source, k_test, screen)[0]
    assert abs(surface_response(k_test, height, 1 / debye) / numeric - 1) < 1e-3
    assert abs(surface_response(1e3, height, 0.0) / (S - s[node]) - 1) < 1e-4

k_grid = np.linspace(1e3, 15 / nm, 6001)


def variance(density, height):
    response = surface_response(k_grid, height, 1 / debye)
    return density * q**2 * trapezoid(k_grid * response**2, k_grid) / (2 * np.pi)


n_net = n_pos - n_neg
rms_net = np.sqrt(variance(n_net, h_pos))
rms_all = np.sqrt(variance(n_neg, h_neg) + variance(n_pos, h_pos))
radius = 50 * nm
r_grid = np.linspace(0, radius, 501)
weight = k_grid * surface_response(k_grid, h_pos, 1 / debye) / (2 * np.pi)
kernel = q * trapezoid(j0(np.outer(r_grid, k_grid)) * weight, k_grid, axis=1)
samples = []
for number in rng.poisson(n_net * np.pi * radius**2, 20000):
    r = radius * np.sqrt(rng.random(number))
    samples.append(np.sum(np.interp(r, r_grid, kernel)))
# 20000 draws leave a sampling error of a few per cent in the variance
assert abs(np.var(samples) / rms_net**2 - 1) < 0.08


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("interlayer thickness", d_il / nm, "nm")
show("high-k thickness", d_hk / nm, "nm")
show("relative permittivity, interlayer", kr_il, "(no unit)")
show("relative permittivity, high-k", kr_hk, "(no unit)")
show("negative charges", n_neg / per_cm2 / 1e12, "1e12 cm^-2")
show("positive charges", n_pos / per_cm2 / 1e12, "1e12 cm^-2")
show("negative layer width", w_neg / nm, "nm")
show("positive layer width", w_pos / nm, "nm")
show("net sheet charge Q", Q * 100, "uC/cm2", 4)
show("equivalent oxide thickness", (d_il + d_hk * kr_il / kr_hk) / nm, "nm", 2)
for name, node in planes:
    show(f"bare moment about {name}", bare[node] / q * nm, "e/nm", 4)
for name, node in planes:
    show(f"apparent dipole step M at {name}", M[node] * 1e3, "mV")
for name, node in planes:
    show(f"sheet term with plane at {name}", -Q * (S - s[node]) * 1e3, "mV")
show("flat-band V from Poisson", V * 1e3, "mV")
show("plane where bare moment vanishes", zero_bare / nm, "nm", 2)
show("plane where M vanishes", zero_M / nm, "nm", 2)
show("V with mixed planes (wrong)", V_mixed * 1e3, "mV")
show("Q d_il / eps_il", Q * d_il / eps_il * 1e3, "mV")
for t, e_t, v_t in zip(thickness, eot, V_series):
    print(f"series: high-k {t/nm:.0f} nm, EOT {e_t/nm:.3f} nm, V {v_t*1e3:.1f} mV")
show("slope against EOT", slope_eot * 1e3, "mV/nm")
show("intercept at zero EOT", cut_eot * 1e3, "mV")
show("slope against high-k thickness", slope_hk * 1e3, "mV/nm")
show("intercept at zero high-k thickness", cut_hk * 1e3, "mV")
show("added charges in sample changes", extra / per_cm2 / 1e12, "1e12 cm^-2")
show("neutral pair: change of M, any plane", changes[0][0][0] * 1e3, "mV")
show("neutral pair: change of V", changes[0][1] * 1e3, "mV")
show("positive only: change of M at silicon", changes[1][0][0] * 1e3, "mV")
show("positive only: change of M at interface", changes[1][0][iface] * 1e3, "mV")
show("positive only: change of V", changes[1][1] * 1e3, "mV")
show("permittivity grading width", grade_width / nm, "nm")
show("graded permittivity: V", V_graded * 1e3, "mV")
show("graded permittivity: M at interface", M_graded * 1e3, "mV")
show("gate screening length (rough)", gate_length / nm, "nm", 2)
show("V change from gate penetration", -gate_drop * 1e3, "mV")
show("V change from +1e11 cm^-2 at silicon", surface_shift * 1e3, "mV")
show("peak field size in interlayer", peak_il / 1e8, "MV/cm", 2)
show("field in charge-free high-k", clear_hk / 1e8, "MV/cm", 2)
print("tunnelling inputs (rough): mass "
      f"{mass/const.m_e:.1f} m_e, barrier {barrier/q:.1f} eV, attempt {attempt:.0e} s")
show("tunnelling time through interlayer", tunnel_time * 1e9, "ns", 0)
print(f"silicon: {temperature:.0f} K, doping {doping/1e6:.0e} cm^-3, "
      f"Debye length {debye/nm:.1f} nm")
show("mean spacing of net charges", 1 / np.sqrt(n_net) / nm, "nm")
show("rms surface potential, net charges only", rms_net * 1e3, "mV", 0)
show("rms surface potential, all independent", rms_all * 1e3, "mV", 0)
print("every check passed")
```

It prints:

```
interlayer thickness: 1.0 nm
high-k thickness: 4.0 nm
relative permittivity, interlayer: 3.9 (no unit)
relative permittivity, high-k: 20.0 (no unit)
negative charges: 12.0 1e12 cm^-2
positive charges: 17.0 1e12 cm^-2
negative layer width: 0.3 nm
positive layer width: 0.5 nm
net sheet charge Q: 0.8011 uC/cm2
equivalent oxide thickness: 1.78 nm
bare moment about silicon surface: 0.1105 e/nm
bare moment about interface: 0.0605 e/nm
bare moment about gate: -0.1395 e/nm
apparent dipole step M at silicon surface: 354.0 mV
apparent dipole step M at interface: 122.0 mV
apparent dipole step M at gate: -59.0 mV
sheet term with plane at silicon surface: -412.9 mV
sheet term with plane at interface: -181.0 mV
sheet term with plane at gate: -0.0 mV
flat-band V from Poisson: -59.0 mV
plane where bare moment vanishes: 2.21 nm
plane where M vanishes: 3.70 nm
V with mixed planes (wrong): -291.0 mV
Q d_il / eps_il: 232.0 mV
series: high-k 2 nm, EOT 1.390 nm, V 31.5 mV
series: high-k 3 nm, EOT 1.585 nm, V -13.7 mV
series: high-k 4 nm, EOT 1.780 nm, V -59.0 mV
series: high-k 5 nm, EOT 1.975 nm, V -104.2 mV
series: high-k 6 nm, EOT 2.170 nm, V -149.5 mV
slope against EOT: -232.0 mV/nm
intercept at zero EOT: 354.0 mV
slope against high-k thickness: -45.2 mV/nm
intercept at zero high-k thickness: 122.0 mV
added charges in sample changes: 2.0 1e12 cm^-2
neutral pair: change of M, any plane: 18.4 mV
neutral pair: change of V: 18.4 mV
positive only: change of M at silicon: 97.3 mV
positive only: change of M at interface: 4.5 mV
positive only: change of V: -67.9 mV
permittivity grading width: 0.5 nm
graded permittivity: V: -95.9 mV
graded permittivity: M at interface: 88.2 mV
gate screening length (rough): 0.05 nm
V change from gate penetration: -45.2 mV
V change from +1e11 cm^-2 at silicon: -8.3 mV
peak field size in interlayer: 5.57 MV/cm
field in charge-free high-k: 0.45 MV/cm
tunnelling inputs (rough): mass 0.5 m_e, barrier 3.1 eV, attempt 1e-13 s
tunnelling time through interlayer: 35 ns
silicon: 300 K, doping 1e+17 cm^-3, Debye length 12.9 nm
mean spacing of net charges: 4.5 nm
rms surface potential, net charges only: 34 mV
rms surface potential, all independent: 101 mV
every check passed
```
